# Power delivered by an oscillating tunnel junction to a load

## The problem

The magnetization of one layer of a magnetic tunnel junction is kept in steady precession by a direct current. As the angle between the magnetizations of the two layers changes, so does the resistance:

$$R(t)=R_0+r\cos\omega t,\qquad R_0=200\ \Omega,\quad r=50\ \Omega .$$

A constant current $I=1$ mA is fed to the junction through a bias tee. The inductor of the tee carries the direct current and blocks alternating current. Its capacitor passes alternating current to a load $R_L=50\ \Omega$ and blocks direct current. What average microwave power does the load receive, if the junction is treated as a voltage source with a series resistance? How good is that treatment?

Amplitudes are peak values throughout, so the resistance runs from 150 to 250 $\Omega$. Powers are averages over a period.

## A tempting solution

The current is constant and the resistance oscillates, so by Ohm's law the junction voltage oscillates with amplitude

$$Ir=(1\ \text{mA})(50\ \Omega)=50\ \text{mV}.$$

The capacitor passes this alternating voltage to the load. A sinusoidal voltage of amplitude $Ir$ across $R_L$ dissipates

$$P_{\text{wrong}}=\frac{(Ir)^2}{2R_L}=\frac{(50\ \text{mV})^2}{2\times 50\ \Omega}=25\ \mu\text{W}.$$

## Where it fails

The load current needed for this answer is $50\ \text{mV}/50\ \Omega=1$ mA at its peak, as large as the whole bias current. The inductor holds the supplied current at 1 mA, so whatever flows into the load is missing from the junction. At the moment of highest resistance the load would take the full 1 mA and leave no current in the junction. The junction voltage would then be zero, at the very moment when the argument needs it to be 50 mV above its mean.

The fault is the phrase "the current is constant". The *supplied* current is constant. The *junction* current is constant only when no load is connected. The 50 mV is therefore the open-circuit voltage, and the load receives only part of it.

## The right solution

Let $i(t)$ be the current that leaves through the capacitor into the load. The junction then carries $I-i$. The capacitor is taken large enough for its voltage to stay at a constant value $V_{dc}$. The junction voltage equals the capacitor voltage plus the load voltage:

$$R(t)\,[I-i(t)]=V_{dc}+R_L\,i(t),\qquad \langle i\rangle=0. \tag{1}$$

The average of $i$ vanishes because no direct current crosses the capacitor. Averaging the right-hand side shows that $V_{dc}$ is also the mean junction voltage.

Write $R=R_0+\delta R$ with $\delta R=r\cos\omega t$, and multiply out:

$$R_0I+I\,\delta R-R_0\,i-\delta R\,i=V_{dc}+R_L\,i .$$

Both $\delta R$ and $i$ are small oscillating quantities, and $i$ is itself proportional to $\delta R$ at leading order. The product $\delta R\,i$ is thus of second order, and the source picture drops it. The constant terms then give $V_{dc}=R_0I$, and the oscillating terms give

$$I\,\delta R=(R_0+R_L)\,i. \tag{2}$$

This is the equation of a voltage source $I\,\delta R$ that drives a current through $R_0$ and $R_L$ in series. The series resistance is the junction's own mean resistance. The minus sign in $I-i$ is what put it there: current drawn by the load lowers the junction voltage by $R_0i$.

The current amplitude is

$$i_1=\frac{Ir}{R_0+R_L}=\frac{50\ \text{mV}}{250\ \Omega}=0.200\ \text{mA},$$

and the load voltage amplitude is $R_Li_1=10$ mV, one fifth of the open-circuit value. Since the average of $\cos^2\omega t$ is $1/2$,

$$P=\tfrac12R_Li_1^2=\frac{R_L(Ir)^2}{2(R_0+R_L)^2}. \tag{3}$$

Numerically,

$$P=\tfrac12(50\ \Omega)(0.200\ \text{mA})^2=1.00\ \mu\text{W},$$

which is $-30$ dBm, that is, 30 decibels below 1 mW. The voltage divider lowers the voltage by a factor 5 and the power by a factor 25 from the tempting answer.

The word "amplitude" matters here, because $P\propto r^2$. If the 50 $\Omega$ were a peak-to-peak value, $r$ would be 25 $\Omega$ and the power four times smaller.

## How the load matters

Hold $I$, $R_0$ and $r$ fixed and vary $R_L$. The derivative of (3) is

$$\frac{dP}{dR_L}=\frac{(Ir)^2}{2}\,\frac{(R_0+R_L)-2R_L}{(R_0+R_L)^3}=\frac{(Ir)^2}{2}\,\frac{R_0-R_L}{(R_0+R_L)^3}.$$

It is positive for $R_L<R_0$ and negative for $R_L>R_0$, so the power given by (3) is greatest at $R_L=R_0=200\ \Omega$ (with the dropped term $\delta R\,i$ kept, the fundamental power peaks slightly lower, near 197 $\Omega$). There it equals the available power

$$P_{av}=\frac{(Ir)^2}{8R_0}=\frac{(50\ \text{mV})^2}{8\times200\ \Omega}=1.56\ \mu\text{W}.$$

The fraction that reaches another load is

$$\frac{P}{P_{av}}=\frac{4R_0R_L}{(R_0+R_L)^2}=1-\left(\frac{R_0-R_L}{R_0+R_L}\right)^2,$$

where the last form uses $(R_0+R_L)^2-(R_0-R_L)^2=4R_0R_L$. For 50 $\Omega$ the bracket is $150/250=0.60$ and the fraction is 0.64. This returns $0.64\times1.56\ \mu\text{W}=1.00\ \mu\text{W}$.

Two limits show what the source does. For $R_L\gg R_0$, equation (3) becomes $(Ir)^2/(2R_L)$, which is the tempting formula. It holds for a load that draws little current, such as a high-impedance probe. For $R_L\ll R_0$ the power becomes $R_L(Ir/R_0)^2/2$: the junction acts as a current source of amplitude $Ir/R_0$. The 50 $\Omega$ load lies nearer to this second limit.

## What the source picture leaves out

The dropped voltage $\delta R\,i$ has peak value $ri_1=(50\ \Omega)(0.2\ \text{mA})=10$ mV, which is not obviously negligible beside 50 mV. Its time dependence is what makes it harmless:

$$ri_1\cos^2\omega t=\tfrac12ri_1+\tfrac12ri_1\cos2\omega t .$$

It consists of a steady 5 mV and a 5 mV oscillation at twice the frequency. At this order nothing appears at $\omega$ itself.

Equation (1) can also be solved without dropping the term. Put $S_0=R_0+R_L$ and $S(t)=R(t)+R_L=S_0+r\cos\theta$, with $\theta=\omega t$. Solving (1) for $i$ and writing $R=S-R_L$ gives

$$i=\frac{RI-V_{dc}}{S}=I-\frac{R_LI+V_{dc}}{S}. \tag{4}$$

The Fourier series of $1/S$ is now needed. For $0<q<1$, set $z=-qe^{j\theta}$, with $j$ the imaginary unit, and sum the geometric series:

$$1+2\sum_{n\ge1}(-q)^n\cos n\theta=\text{Re}\,\frac{1+z}{1-z}=\frac{1-q^2}{1+q^2+2q\cos\theta}.$$

The denominator is proportional to $S$ if $2q/(1+q^2)=r/S_0$. This is the quadratic equation $rq^2-2S_0q+r=0$, whose root below 1 is

$$q=\frac{S_0-W}{r},\qquad W=\sqrt{S_0^2-r^2}.$$

With this choice the right-hand side becomes

$$\frac{1-q^2}{1+q^2}\,\frac{S_0}{S}=\frac{W}{S},$$

because

$$\left(\frac{1-q^2}{1+q^2}\right)^2=1-\left(\frac{2q}{1+q^2}\right)^2=1-\frac{r^2}{S_0^2}.$$

The series has average 1, so $\langle1/S\rangle=1/W$. The condition $\langle i\rangle=0$ in (4) then requires $R_LI+V_{dc}=IW$, and

$$i=I\left(1-\frac{W}{S}\right)=2I\left(q\cos\theta-q^2\cos2\theta+\dots\right). \tag{5}$$

The amplitude of the $n$th harmonic is $2Iq^n$.

For the numbers given, $W=244.949\ \Omega$ and $q=0.10102$. The fundamental amplitude is $2Iq=0.20204$ mA, and its power is $\frac12R_L(2Iq)^2=1.0205\ \mu$W. Numerical integration of the circuit in time, with a blocking capacitor of 2 $\Omega$ reactance, gives 1.0204 $\mu$W. The second harmonic adds 0.0104 $\mu$W, and all harmonics together bring 1.031 $\mu$W to the load. The result of 1 $\mu$W is thus a leading-order value, and this circuit delivers about 2 percent more than that at the oscillation frequency.

The size of the excess follows from expanding $q$ in $r/S_0$. Since $\sqrt{1-x^2}=1-x^2/2-x^4/8-\dots$,

$$q=\frac{r}{2S_0}\left(1+\frac{r^2}{4S_0^2}+\dots\right),\qquad 2R_LI^2q^2=P\left(1+\frac{r^2}{2S_0^2}+\dots\right).$$

The first correction is $50^2/(2\times250^2)=2.0$ percent.

Its origin can be read from the quadratic equation, which may be written $2q=(r/S_0)(1+q^2)$. Multiplied by $I$, it says that the fundamental current is $Ir/S_0$ enlarged by the factor $1+q^2$. The term $q^2$ comes from the second-harmonic current, which mixes with $\delta R$ and returns a voltage at $\omega$:

$$-\,r\cos\theta\,(-2Iq^2\cos2\theta)=rIq^2(\cos\theta+\cos3\theta).$$

Suppose instead that a lossless filter in series with the load lets only the fundamental current flow. Then $\delta R\,i$ has components at zero frequency and $2\omega$ alone, and (3) holds in this circuit without correction.

## Where the power comes from

Multiply (1) by the junction current $I-i$ and average. The terms linear in $i$ vanish:

$$\langle R(I-i)^2\rangle=IV_{dc}-R_L\langle i^2\rangle .$$

The left side is the heat produced in the junction. The direct supply therefore pays for both the heat and the load power. The mean voltage is $V_{dc}=I(W-R_L)=194.95$ mV, so the supply gives 194.95 $\mu$W. Of this, 193.92 $\mu$W heats the junction and 1.03 $\mu$W, or 0.53 percent, reaches the load.

Without a load the supply would give $I^2R_0=200\ \mu$W. Connecting the load lowers the supplied power, because the junction now carries less current when its resistance is high and more when it is low. This lowers the mean voltage by about 5 mV, the steady part of $\delta R\,i$ found above.

## Beside a real junction

For scale, take a CoFeB/MgO nanopillar of roughly 100 nm diameter with a barrier of roughly 1 nm. At the mean resistance the resistance-area product is 1.57 $\Omega\,\mu$m$^2$, and the direct current density is 12.7 MA/cm$^2$. The peak voltage of 204 mV gives a barrier field of 2.0 MV/cm, against an assumed breakdown field of roughly 10 MV/cm. Defects in so thin a barrier can lower that limit. The resistance swing is demanding. If 150 $\Omega$ is the parallel-state resistance, the swing to 250 $\Omega$ needs a magnetoresistance ratio of 67 percent at the operating bias, and the precession must use all of it in every cycle. A smaller orbit gives a smaller $r$, and at fixed $I$ and $R_0$ the power falls nearly as $r^2$.

One departure comes from the series resistance. In a real junction the magnetoresistance falls with voltage, so $R$ depends on $V$. Differentiating $V=IR(V)$ at a fixed magnetic state gives $dV=R\,dI+I\,(dR/dV)\,dV$, hence

$$\frac{dV}{dI}=\frac{R}{1-I\,dR/dV}.$$

A small load current meets this differential resistance, not $V/I$. As a rough model, let the resistance above 150 $\Omega$ fall as $1/(1+V^2/V_h^2)$ with $V_h=0.5$ V. At the mean state, with 50 $\Omega$ of excess resistance at 0.2 V, the slope is

$$\frac{dR}{dV}=-\frac{2V}{V_h^2}\,\frac{50\ \Omega}{1+V^2/V_h^2}=-\frac{2(0.2\ \text{V})}{0.25\ \text{V}^2}\,\frac{50\ \Omega}{1.16}=-69\ \Omega/\text{V}.$$

The differential resistance is therefore $200\ \Omega/1.069=187\ \Omega$. Let the 50 $\Omega$ amplitude be the one found at constant current, so that the source voltage stays at 50 mV. Equation (3) with 187 $\Omega$ in place of $R_0$ then gives 1.11 $\mu$W, which is 11 percent above the simple result. With $r$ defined this way the effect outweighs the 2 percent from mixing. The definition matters. If the 50 $\Omega$ is instead the swing at a fixed 0.2 V, the same slope lowers the source voltage to $50\ \text{mV}/1.069=46.8$ mV, and (3) with 187 $\Omega$ gives 0.97 $\mu$W, slightly below the simple result.

Stray capacitance acts the other way. Let the contact pads place a capacitance $C$ across the load. The equivalent current source $Ir/R_0$ then feeds $R_0$, $R_L$ and $C$ in parallel. With $R_p=R_0R_L/(R_0+R_L)=40\ \Omega$, the total admittance is $1/R_p+j\omega C$, and the load power is multiplied by $1/[1+(\omega CR_p)^2]$. For roughly 0.1 pF at 5 GHz, $\omega CR_p=0.126$ and the loss is 1.6 percent. The barrier's own capacitance, about 0.7 fF, is far smaller.

The 2 percent excess and the harmonics $2Iq^n$ belong to the assumed waveform $R_0+r\cos\omega t$. In a tunnel junction it is more nearly the conductance that follows the cosine of the angle. If the conductance oscillates as a cosine between $1/(150\ \Omega)$ and $1/(250\ \Omega)$, the mean resistance is 193.6 $\Omega$ and the fundamental amplitude of the resistance is 49.2 $\Omega$. Equation (3) with these values gives 1.02 $\mu$W, while the circuit delivers 0.99 $\mu$W at $\omega$ and almost nothing in harmonics. The source picture is still good to a few percent, but the sign of its error depends on the waveform.

The effect of the load on the precession is not estimated here. The resistance oscillation was prescribed, yet the alternating current through the junction is 20 percent of the direct current and exerts its own spin torque. Whether this changes the orbit appreciably depends on the magnetization dynamics, which the circuit model does not contain. The values used in these estimates are set in the program.

## Values computed for the example and the checks

```
mean resistance R0 = 200 ohm
resistance amplitude r = 50 ohm
load RL = 50 ohm
direct current I = 1.0 mA
source voltage amplitude = 50.0 mV
load current amplitude = 0.200 mA
load voltage amplitude = 10.00 mV
load power, source picture = 1.0000 uW
same power = -30.00 dBm
available power = 1.5625 uW
best load found numerically = 200.0 ohm
reflection coefficient size = 0.60
mismatch factor = 0.64
sqrt(S0^2 - r^2) = 244.949 ohm
q = 0.10102
fundamental current, mixing kept = 0.20204 mA
fundamental power, mixing kept = 1.0205 uW
fundamental power, simulated = 1.0204 uW
second-harmonic power = 0.0104 uW
total load power, mixing kept = 1.0310 uW
first correction r^2/(2 S0^2) = 2.00 %
mean junction voltage = 194.95 mV
direct power supplied = 194.95 uW
junction heat = 193.92 uW
load power / supplied power = 0.53 %
alternating/direct current = 20.0 %
pillar diameter (rough) = 100 nm
barrier thickness (rough) = 1.0 nm
resistance-area product = 1.57 ohm um2
current density = 12.7 MA/cm2
peak junction voltage = 204.1 mV
peak barrier field = 2.04 MV/cm
breakdown field (rough) = 10 MV/cm
frequency (rough) = 5.0 GHz
barrier capacitance = 0.68 fF
pad capacitance (rough) = 100 fF
R0 and RL in parallel = 40.0 ohm
power change from pad = -1.55 %
parallel-state resistance (chosen) = 150 ohm
half-value voltage (rough) = 0.5 V
needed TMR at operating bias = 67 %
implied TMR at zero bias = 77 %
slope dR/dV = -69.0 ohm/V
differential resistance = 187.1 ohm
load power with dV/dI = 1.112 uW
power change from dV/dI = 11.2 %
temperature = 300 K
noise bandwidth = 100 MHz
noise power in load = 1.03 pW
```
